# A failing check and its repair

Subject: Anomalies.

```python
"""pi0 -> gamma gamma from the axial anomaly, and Sutherland-Veltman suppression.
Tested: Dirac trace, master integrals, PVV triangle vs arcsin^2 form and vs its
dispersion integral, Pauli-Villars AVV triangle built from explicit matrices
(vector identities, axial identity, k^3 scaling), <FF~>, polarization sum,
phase space, and the width rebuilt from the numerically extracted anomaly.
Units: hbar=c=1, GeV inside; metric (+---); eps^{0123}=+1."""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

pi = np.pi
alpha = sc.fine_structure
hbar_eVs = sc.hbar / sc.e
m, f, M, Lam = 0.135, 0.092, 0.330, 100.0      # chosen inputs, GeV
Nc, Qu, Qd = 3, 2 / 3, -1 / 3
C = Nc * (Qu**2 - Qd**2)

g = np.array([1., -1., -1., -1.])
I2, Z2, I4 = np.eye(2), np.zeros((2, 2)), np.eye(4)
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
gam = np.array([np.block([[Z2, I2], [I2, Z2]])] +
               [np.block([[Z2, s], [-s, Z2]]) for s in sig], dtype=complex)
g5 = 1j * gam[0] @ gam[1] @ gam[2] @ gam[3]
eps = np.zeros((4,) * 4)
for p in itertools.permutations(range(4)):
    eps[p] = round(np.linalg.det(I4[list(p)]))
dot = lambda a, b: float(np.sum(a * g * b))
slash = lambda p: np.einsum('...a,aij->...ij', p * g, gam)
Etens = lambda k1, k2: np.einsum('vrab,a,b->vr', eps, k1 * g, k2 * g)
F = lambda s, mass: np.arcsin(np.sqrt(s / 4) / mass)**2 / (s / (4 * mass**2))

# 1. PVV trace is 4 i M E for arbitrary l
rng = np.random.default_rng(1)
l, a1, a2 = rng.normal(size=(3, 4))
tr = np.array([[np.trace(g5 @ (slash(l - a2) + M * I4) @ gam[r] @ (slash(l) + M * I4)
                         @ gam[v] @ (slash(l + a1) + M * I4)) for r in range(4)] for v in range(4)])
assert np.allclose(tr, 4j * M * Etens(a1, a2), atol=1e-12)

# 2. Euclidean master integrals, u = l_E^2, measure u du/(16 pi^2)
D1, D2 = 0.7, 5.0
assert abs(quad(lambda u: u / (u + D1)**3, 0, np.inf)[0] - 1 / (2 * D1)) < 1e-8
assert abs(quad(lambda u: u * u * ((u + D1)**-3 - (u + D2)**-3), 0, np.inf)[0] - np.log(D2 / D1)) < 1e-7

# Feynman simplex grid
t, wt = np.polynomial.legendre.leggauss(24)
t, wt = (t + 1) / 2, wt / 2
x = np.repeat(t, 24); y = (1 - x) * np.tile(t, 24); w = np.outer(wt, wt).ravel() * (1 - x)

def shifted(k1, k2):
    b = -x[:, None] * k1 + y[:, None] * k2
    d = -2 * x * y * dot(k1, k2) - x * (1 - x) * dot(k1, k1) - y * (1 - y) * dot(k2, k2)
    return b - k2, b, b + k1, d            # Delta = mass^2 + d

def finite(G, k1, k2, mass):
    a, b, c, d = shifted(k1, k2)
    A, B, Cm = (slash(p) + mass * I4 for p in (a, b, c))
    X = A[:, None] @ gam[None] @ B[:, None]
    Y = gam[None] @ Cm[:, None]
    Zt = np.einsum('n,nrjl,nvli->vrji', w / (mass**2 + d), X, Y)
    return 2 * (-1j / (32 * pi**2)) * np.einsum('mij,vrji->mvr', G, Zt)

def logpart(G, k1, k2):
    a, b, c, d = shifted(k1, k2)
    wl = w * np.log((Lam**2 + d) / (M**2 + d))
    A, B, Cm = (slash(wl @ p) for p in (a, b, c))
    out = np.zeros((len(G), 4, 4), complex)
    for v, r, s in itertools.product(range(4), repeat=3):
        u = gam[s]                          # l^a l^b -> l^2 g^{ab}/4
        Zt = u @ gam[r] @ u @ gam[v] @ Cm + u @ gam[r] @ B @ gam[v] @ u + A @ gam[r] @ u @ gam[v] @ u
        out[:, v, r] += g[s] * np.einsum('mij,ji->m', G, Zt)
    return 2 * (1j / (16 * pi**2)) * out / 4

both = lambda fn, k1, k2: fn(k1, k2) + fn(k2, k1).transpose(0, 2, 1)
GA, GP = gam @ g5, g5[None]
PVV = lambda k1, k2, mass: both(lambda p, q: finite(GP, p, q, mass), k1, k2)[0]
AVV = lambda k1, k2: both(lambda p, q: finite(GA, p, q, M) - finite(GA, p, q, Lam) + logpart(GA, p, q), k1, k2)
divA = lambda k1, k2: np.einsum('m,mvr->vr', (k1 + k2) * g, AVV(k1, k2))

def coeff(tensor, k1, k2):
    E = Etens(k1, k2)
    c = np.sum(tensor * E) / np.sum(E * E)
    assert np.max(abs(tensor - c.real * E)) < 1e-7 * abs(c) * np.max(abs(E))
    return c.real

def photons(s):                             # lightlike pair in a moving frame
    k1, k2 = np.array([1, .6, 0, .8]), 1.5 * np.array([1, -.36, .48, -.8])
    r = np.sqrt(s / (2 * dot(k1, k2)))
    return r * k1, r * k2

# 3-4. triangles on shell and off shell
off = (np.array([.05, .11, -.04, .07]), np.array([.09, -.03, .08, .02]))
for k1, k2 in (photons(m**2), photons(2 * M**2), off):
    T = AVV(k1, k2); scale = np.max(abs(T)) * np.max(abs(k1))
    assert np.max(abs(np.einsum('v,mvr->mr', k1 * g, T))) < 1e-8 * scale
    assert np.max(abs(np.einsum('r,mvr->mv', k2 * g, T))) < 1e-8 * scale
    rhs = 2 * M * PVV(k1, k2, M) - 2 * Lam * PVV(k1, k2, Lam)
    assert np.max(abs(divA(k1, k2) - rhs)) < 1e-7 * np.max(abs(rhs))
for s in (m**2, 2 * M**2):
    k1, k2 = photons(s)
    assert abs(2 * pi**2 * coeff(2 * M * PVV(k1, k2, M), k1, k2) - F(s, M)) < 1e-9
    assert abs(2 * pi**2 * coeff(divA(k1, k2), k1, k2) - (F(s, M) - F(s, Lam))) < 1e-8
k1, k2 = photons(m**2)
F_num = 2 * pi**2 * coeff(2 * M * PVV(k1, k2, M), k1, k2)
div_num = 2 * pi**2 * coeff(divA(k1, k2), k1, k2)
anom = (F_num - div_num) / (2 * pi**2)      # 2MP - q.T, should be 1/(2 pi^2)
assert abs(2 * pi**2 * anom - 1) < 1e-6     # residual m^2/(12 Lam^2) ~ 1.5e-7
# Sutherland-Veltman scaling T = O(k^3); next term is O(k^2/M^2)
nrm = lambda r: np.linalg.norm(AVV(r * off[0], r * off[1]))
power = np.log2(nrm(0.2) / nrm(0.1))
assert abs(power - 3) < 0.01
# sigma model: full divergence vanishes linearly at q^2 -> 0
s0 = 1e-3 * m**2
p1, p2 = photons(s0)
h = 2 * pi**2 * (coeff(divA(p1, p2), p1, p2) + s0 / (m**2 - s0) * coeff(2 * M * PVV(p1, p2, M), p1, p2))
slope = 1 / m**2 + 1 / (12 * M**2)
assert abs(h / s0 / slope - 1) < 2e-3       # next order is q^2/m^2 = 1e-3

# 5. dispersion integral; cut from the angular average of the exchanged propagator
tn, wn = np.polynomial.legendre.leggauss(500)
lo, hi = -60., np.log(2.)
uu = np.exp(lo + (hi - lo) * (tn + 1) / 2); wu = wn * (hi - lo) / 2 * uu   # u = 1 - cos
def disp(s, mass):
    def integrand(eta):
        beta, sp = np.tanh(eta), 4 * mass**2 * np.cosh(eta)**2
        avg = 0.5 * np.sum(wu / (2 / (np.exp(2 * eta) + 1) + beta * uu))
        ImF = 2 * mass**2 * pi * beta * 2 / sp * avg
        return ImF / pi * 8 * mass**2 * np.cosh(eta) * np.sinh(eta) / (sp - s)
    return quad(integrand, 0, 14, epsabs=1e-11, limit=200)[0]
F_disp = disp(m**2, M)
assert abs(F_disp - F(m**2, M)) < 1e-7
assert abs(disp(0, M) - 1) < 1e-7 and abs(disp(0, 2.0) - 1) < 1e-7

# 6. helicity amplitudes, <FF~>, phase space
def pols(n):
    e1 = np.cross(n, [.3, .5, .81]); e1 /= np.linalg.norm(e1); e2 = np.cross(n, e1)
    return [np.r_[0, (e1 + 1j * hh * e2) / np.sqrt(2)] for hh in (1, -1)]
def Ehel(n):
    q1, q2 = m / 2 * np.r_[1, n], m / 2 * np.r_[1, -n]
    out = np.zeros((2, 2), complex)
    for (i, ea), (j, eb) in itertools.product(enumerate(pols(n)), enumerate(pols(-n))):
        ea, eb = ea.conj() * g, eb.conj() * g
        out[i, j] = ea @ Etens(q1, q2) @ eb
        F1 = 1j * (np.outer(q1 * g, ea) - np.outer(ea, q1 * g))
        F2 = 1j * (np.outer(q2 * g, eb) - np.outer(eb, q2 * g))
        assert abs(2 * np.einsum('abcd,ab,cd', eps, F1, F2) - 8 * out[i, j]) < 1e-14
    return out
Eh = Ehel(np.array([.36, .48, .8]))
assert np.allclose(abs(Eh), m**2 / 2 * np.eye(2), atol=1e-15) and abs(Eh[0, 0] + Eh[1, 1]) < 1e-15
cn, cw = np.polynomial.legendre.leggauss(4)
ang = sum(wc * (2 * pi / 4) * np.sum(abs(Ehel(np.array(
    [np.sqrt(1 - c * c) * np.cos(ph), np.sqrt(1 - c * c) * np.sin(ph), c])))**2)
    for c, wc in zip(cn, cw) for ph in 0.2 + np.arange(4) * pi / 2)
sg = 1e-4 * m                               # smeared energy delta function
rad = quad(lambda k: k * k / (4 * pi**2 * 2 * k * 2 * k) * np.exp(-(m - 2 * k)**2 / (2 * sg**2))
           / (sg * np.sqrt(2 * pi)), m / 2 - 6 * sg, m / 2 + 6 * sg)[0]
assert abs(4 * pi * rad - 1 / (8 * pi)) < 1e-8
width_num = lambda A: 0.5 / (2 * m) * rad * ang * A**2 * 1e9      # eV
width = lambda ff, CC=C: alpha**2 * m**3 * CC**2 / (64 * pi**3 * ff**2) * 1e9
A_num = 4 * pi * alpha * C * anom / (2 * f)
G0 = width(f)
assert abs(width_num(A_num) / G0 - 1) < 2e-6
# anomaly-free model: pion couples to M and to the regulator with g = mass/f
A_sv = 4 * pi * alpha * C * coeff(M * PVV(k1, k2, M) - Lam * PVV(k1, k2, Lam), k1, k2) / f
G_sv = width_num(A_sv)
assert abs(G_sv / (G0 * (F(m**2, M) - 1)**2) - 1) < 1e-4          # F_Lam - 1 neglected
assert abs((F_num - 1) / (m**2 / (12 * M**2)) - 1) < 0.03         # next term 8 tau/15 = 2.2%
gen = m**2 / (4 * pi * f)**2

rows = [("alpha", alpha, ""), ("1/alpha", 1 / alpha, ""), ("hbar", hbar_eVs, "eV s"),
        ("m (input)", m * 1e3, "MeV"), ("f (input)", f * 1e3, "MeV"), ("M loop (input)", M * 1e3, "MeV"),
        ("Lambda regulator (input)", Lam, "GeV"), ("C = Nc(Qu^2-Qd^2)", C, ""),
        ("alpha^2", alpha**2, ""), ("m^3", (m * 1e3)**3, "MeV^3"), ("64 pi^3", 64 * pi**3, ""),
        ("f^2", (f * 1e3)**2, "MeV^2"),
        ("anomaly coefficient numeric", anom, ""), ("1/(2 pi^2)", 1 / (2 * pi**2), ""),
        ("|A(0)| = alpha C/(pi f)", alpha * C / (pi * f), "GeV^-1"), ("|A(0)| numeric", A_num, "GeV^-1"),
        ("|E(++)|/m^2", abs(Eh[0, 0]) / m**2, ""), ("sum|E|^2/m^4", ang / (4 * pi) / m**4, ""),
        ("Phi_2 numeric", 4 * pi * rad, ""), ("1/(8 pi)", 1 / (8 * pi), ""),
        ("Gamma formula, f=92 MeV", G0, "eV"), ("Gamma numeric, f=92 MeV", width_num(A_num), "eV"),
        ("hbar/Gamma", hbar_eVs / G0, "s"), ("Gamma, f=92.4 MeV", width(0.0924), "eV"),
        ("f giving 7.7 eV", f * 1e3 * np.sqrt(G0 / 7.7), "MeV"), ("Gamma, Nc=1 (C=1/3)", width(f, 1 / 3), "eV"),
        ("tau = m^2/4M^2", m**2 / (4 * M**2), ""), ("F(m^2) closed form", F(m**2, M), ""),
        ("F(m^2) matrices", F_num, ""), ("F(m^2) dispersion", F_disp, ""),
        ("F(0) dispersion", disp(0, M), ""), ("2 pi^2 q.T/E at m^2", div_num, ""),
        ("F - 1", F(m**2, M) - 1, ""), ("m^2/(12 M^2)", m**2 / (12 * M**2), ""),
        ("F_Lambda - 1", F(m**2, Lam) - 1, ""), ("scaling power of T", power, ""),
        ("h/q^2 at q^2=1e-3 m^2", h / s0, "GeV^-2"), ("1/m^2+1/(12M^2)", slope, "GeV^-2"),
        ("Gamma model with F^2", G0 * F_num**2, "eV"), ("|A| anomaly-free", A_sv, "GeV^-1"),
        ("Gamma anomaly-free", G_sv, "eV"), ("ratio to anomalous", G_sv / G0, ""),
        ("hbar/Gamma anomaly-free", hbar_eVs / G_sv, "s"), ("4 pi f", 4 * pi * f * 1e3, "MeV"),
        ("m^2/(4 pi f)^2", gen, ""), ("its square", gen**2, ""), ("Gamma generic estimate", G0 * gen**2, "eV")]
for name, val, unit in rows:
    print(f"{name} = {val:.7g} {unit}".rstrip())
print("ALL CHECKS PASSED")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 98, in <module>
    assert np.max(abs(divA(k1, k2) - rhs)) < 1e-7 * np.max(abs(rhs))
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The physics is right: a hand expansion of the coded AVV integrand to order q² reproduces q·T=(q²/12M²)E/(2π²). The fault was round-off in the program: it multiplied out (a̸+Λ)γ(b̸+Λ)γ(c̸+Λ) as one matrix, so Λ³ terms that vanish only in the trace left an estimated noise of about 5·10⁻¹³ in 2ΛP_Λ, the same size as the tolerance on a signal of about 6·10⁻⁶. The cure is to trace each power of the mass separately, so the vanishing traces are exact zeros; no tolerance is widened and no test is removed.

Diff:

```diff
@@ -47,4 +47,5 @@
 t, wt = (t + 1) / 2, wt / 2
 x = np.repeat(t, 24); y = (1 - x) * np.tile(t, 24); w = np.outer(wt, wt).ravel() * (1 - x)
+ones = np.tile(I4.astype(complex), (len(x), 1, 1))
 
 def shifted(k1, k2):
@@ -54,10 +55,19 @@
 
 def finite(G, k1, k2, mass):
+    """Sum of tr[G (a+m) g^r (b+m) g^v (c+m)]/Delta. Each of the 8 terms is traced
+    on its own, so large powers of the regulator mass with zero trace leave no round-off."""
     a, b, c, d = shifted(k1, k2)
-    A, B, Cm = (slash(p) + mass * I4 for p in (a, b, c))
-    X = A[:, None] @ gam[None] @ B[:, None]
-    Y = gam[None] @ Cm[:, None]
-    Zt = np.einsum('n,nrjl,nvli->vrji', w / (mass**2 + d), X, Y)
-    return 2 * (-1j / (32 * pi**2)) * np.einsum('mij,vrji->mvr', G, Zt)
+    ww = w / (mass**2 + d)
+    slots = [(slash(p), ones) for p in (a, b, c)]
+    out = mass**3 * np.sum(ww) * np.einsum('mij,rjl,vli->mvr', G, gam, gam)
+    for pick in itertools.product((0, 1), repeat=3):
+        if sum(pick) == 3:
+            continue                        # the mass^3 term is done above
+        A, B, Cm = (slots[i][pick[i]] for i in range(3))
+        X = (ww[:, None, None] * A)[:, None] @ gam[None] @ B[:, None]
+        Y = gam[None] @ Cm[:, None]
+        Zt = np.tensordot(X, Y, axes=([0, 3], [0, 2]))       # indices r j v i
+        out = out + mass**sum(pick) * np.einsum('mij,rjvi->mvr', G, Zt)
+    return 2 * (-1j / (32 * pi**2)) * out
 
 def logpart(G, k1, k2):
@@ -96,5 +106,5 @@
     assert np.max(abs(np.einsum('r,mvr->mv', k2 * g, T))) < 1e-8 * scale
     rhs = 2 * M * PVV(k1, k2, M) - 2 * Lam * PVV(k1, k2, Lam)
-    assert np.max(abs(divA(k1, k2) - rhs)) < 1e-7 * np.max(abs(rhs))
+    assert np.max(abs(np.einsum('m,mvr->vr', (k1 + k2) * g, T) - rhs)) < 1e-7 * np.max(abs(rhs))
 for s in (m**2, 2 * M**2):
     k1, k2 = photons(s)
@@ -154,5 +164,5 @@
 sg = 1e-4 * m                               # smeared energy delta function
 rad = quad(lambda k: k * k / (4 * pi**2 * 2 * k * 2 * k) * np.exp(-(m - 2 * k)**2 / (2 * sg**2))
-           / (sg * np.sqrt(2 * pi)), m / 2 - 6 * sg, m / 2 + 6 * sg)[0]
+           / (sg * np.sqrt(2 * pi)), m / 2 - 6 * sg, m / 2 + 6 * sg, epsabs=1e-12, epsrel=1e-10)[0]
 assert abs(4 * pi * rad - 1 / (8 * pi)) < 1e-8
 width_num = lambda A: 0.5 / (2 * m) * rad * ang * A**2 * 1e9      # eV
```

The mended program passes:

```
alpha = 0.007297353
1/alpha = 137.036
hbar = 6.58212e-16 eV s
m (input) = 135 MeV
f (input) = 92 MeV
M loop (input) = 330 MeV
Lambda regulator (input) = 100 GeV
C = Nc(Qu^2-Qd^2) = 1
alpha^2 = 5.325135e-05
m^3 = 2460375 MeV^3
64 pi^3 = 1984.402
f^2 = 8464 MeV^2
anomaly coefficient numeric = 0.0506606
1/(2 pi^2) = 0.05066059
|A(0)| = alpha C/(pi f) = 0.02524804 GeV^-1
|A(0)| numeric = 0.02524804 GeV^-1
|E(++)|/m^2 = 0.5
sum|E|^2/m^4 = 0.5
Phi_2 numeric = 0.03978874
1/(8 pi) = 0.03978874
Gamma formula, f=92 MeV = 7.800577 eV
Gamma numeric, f=92 MeV = 7.800579 eV
hbar/Gamma = 8.437991e-17 s
Gamma, f=92.4 MeV = 7.733186 eV
f giving 7.7 eV = 92.5989 MeV
Gamma, Nc=1 (C=1/3) = 0.8667308 eV
tau = m^2/4M^2 = 0.04183884
F(m^2) closed form = 1.014266
F(m^2) matrices = 1.014266
F(m^2) dispersion = 1.014266
F(0) dispersion = 1
2 pi^2 q.T/E at m^2 = 0.01426595
F - 1 = 0.01426611
m^2/(12 M^2) = 0.01394628
F_Lambda - 1 = 1.51875e-07
scaling power of T = 2.999563
h/q^2 at q^2=1e-3 m^2 = 55.69061 GeV^-2
1/m^2+1/(12M^2) = 55.63491 GeV^-2
Gamma model with F^2 = 8.024732 eV
|A| anomaly-free = 0.0003601874 GeV^-1
Gamma anomaly-free = 0.001587554 eV
ratio to anomalous = 0.0002035175
hbar/Gamma anomaly-free = 4.146077e-13 s
4 pi f = 1156.106 MeV
m^2/(4 pi f)^2 = 0.01363553
its square = 0.0001859278
Gamma generic estimate = 0.001450344 eV
ALL CHECKS PASSED
```
